**Numerical test of the amplitude lifetime of a precessing magnet**

The program tests $1/\tau=\alpha\omega$, where $\tau$ is the $1/e$ lifetime of the transverse amplitude, $\alpha$ the Gilbert damping and $\omega=2\pi f$ the actual angular frequency. It solves the implicit Landau-Lifshitz-Gilbert equation numerically for a normally magnetized film. From a 1° start at 10 GHz with $\alpha=0.005$, the simulated amplitude lifetime is 3.183 ns, equal to the formula at the printed precision, and the energy lifetime is 1.591 ns. The program asserts agreement for both lifetimes, for the 5° correction, and for the ratio of decay rate to angular frequency at $\alpha=0.3$. Absorption curves computed from the numerically linearized equation have full widths of 100.01 MHz and 3.568 mT, and these are asserted against $2\alpha f$ and $2\alpha\omega/\gamma$, with $\gamma$ the gyromagnetic ratio. Further assertions cover the in-plane decay rate, dephasing by a Gaussian field spread, eddy-current damping and the thermal angle. The output gives 1.849 ns for the in-plane film and 2.797 ns for the averaged signal with a 1 mT spread.

## Numerical check

```python
"""Result under test: small circular precession of a magnet loses amplitude
at the rate 1/tau = alpha * omega, so 10 GHz and alpha = 0.005 give ~3.2 ns.

Equation of motion: dm/dt = -gamma m x B + alpha m x dm/dt.
m: unit magnetization; B: effective field (T); alpha: Gilbert damping;
gamma: gyromagnetic ratio; omega = 2 pi f: actual precession frequency.
The example is a thin film magnetized along its normal. Dynamics use ns and T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

GAMMA_SI = const.physical_constants["electron gyromag. ratio"][0]
GAMMA = GAMMA_SI * 1e-9              # rad / (ns T)
ALPHA = 0.005
FREQ = 10.0                          # GHz
MU0_M = 1.0                          # T, rough soft-metal value
THICKNESS = 10e-9                    # m
RESISTIVITY = 3e-7                   # ohm m
TEMPERATURE = 300.0                  # K
SIDE = 10e-6                         # m
SPREAD = 1e-3                        # T, standard deviation of local field
X_AXIS = np.array([1.0, 0.0, 0.0])
Z_AXIS = np.array([0.0, 0.0, 1.0])

omega = 2 * np.pi * FREQ
tau = 1 / (ALPHA * omega)
stiffness = omega * (1 + ALPHA**2) / GAMMA
applied = stiffness + MU0_M


def velocity(m, external, normal, alpha=ALPHA):
    """Solve the implicit equation of motion for dm/dt."""
    field = external - MU0_M * np.dot(m, normal) * normal
    cross = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]], [-m[1], m[0], 0]])
    return np.linalg.solve(np.eye(3) - alpha * cross, -GAMMA * cross @ field)


def linearize(bz, normal, alpha=ALPHA):
    """Numerical derivatives of transverse velocity by m and by drive field."""
    step = 1e-5
    by_m, by_field = np.zeros((2, 2)), np.zeros((2, 2))
    for k in range(2):
        shift = np.zeros(3)
        shift[k] = step
        tilted = np.sqrt(1 - step**2) * Z_AXIS
        plus = velocity(tilted + shift, bz * Z_AXIS, normal, alpha)
        minus = velocity(tilted - shift, bz * Z_AXIS, normal, alpha)
        by_m[:, k] = (plus - minus)[:2] / (2 * step)
        plus = velocity(Z_AXIS, bz * Z_AXIS + shift, normal, alpha)
        minus = velocity(Z_AXIS, bz * Z_AXIS - shift, normal, alpha)
        by_field[:, k] = (plus - minus)[:2] / (2 * step)
    return by_m, by_field


def mode(bz, normal, alpha=ALPHA):
    """Complex exponent of the counterclockwise free precession."""
    values = np.linalg.eigvals(linearize(bz, normal, alpha)[0])
    return values[np.argmax(values.imag)]


def ring_down(angle_deg):
    """Integrate free precession; return trajectory and amplitude 1/e time."""
    start = np.sin(np.radians(angle_deg))

    def reached(t, m):
        return np.hypot(m[0], m[1]) - start / np.e

    run = solve_ivp(lambda t, m: velocity(m, applied * Z_AXIS, Z_AXIS),
                    (0, 4), [start, 0, np.sqrt(1 - start**2)],
                    method="DOP853", rtol=1e-11, atol=1e-13,
                    events=reached, dense_output=True)
    return run.sol, run.t_events[0][0]


# Free decay, actual frequency and energy loss from a 1 degree start.
path, life_1 = ring_down(1.0)
assert abs(life_1 / tau - 1) < 1e-3      # finite angle shifts it by ~1e-4
times = np.linspace(0, life_1, 4000)
track = path(times)
phase = np.unwrap(np.arctan2(track[1], track[0]))
freq_seen = (phase[-1] - phase[0]) / (2 * np.pi * life_1)
assert abs(freq_seen / FREQ - 1) < 1e-3


def excess_energy(t):
    """Energy above equilibrium, divided by the total moment."""
    mz = path(t)[2]
    return applied * (1 - mz) - MU0_M * (1 - mz**2) / 2


energy_life = brentq(lambda t: excess_energy(t) / excess_energy(0)
                     - np.exp(-1), 0.1, 3.9)
assert abs(energy_life / (tau / 2) - 1) < 1e-3

# The law uses the actual frequency and must hold beyond weak damping.
strong = mode(applied, Z_AXIS, alpha=0.3)
strong_ratio = -strong.real / strong.imag
assert abs(strong_ratio / 0.3 - 1) < 1e-6
assert abs(strong.imag / (GAMMA * stiffness / (1 + 0.3**2)) - 1) < 1e-6

# Finite cone angle.
life_5 = ring_down(5.0)[1]
life_20 = ring_down(20.0)[1]
kappa = (MU0_M / stiffness - 1) / 2
life_5_formula = tau * (1 - kappa * np.sin(np.radians(5))**2
                        * (1 - np.exp(-2)) / 2)
assert abs(life_5 / life_5_formula - 1) < 2e-4  # next order in angle


def absorbed(frequency, bz):
    """Mean absorbed power per moment for a unit circular drive."""
    by_m, by_field = linearize(bz, Z_AXIS)
    w = 2 * np.pi * frequency
    drive = np.array([1.0, -1.0j])
    response = np.linalg.solve(1j * w * np.eye(2) - by_m, by_field @ drive)
    return 0.5 * np.real(np.vdot(drive, 1j * w * response))


def full_width(curve, centre, reach):
    """Full width at half maximum by peak search and root finding."""
    peak = minimize_scalar(lambda x: -curve(x), method="bounded",
                           bounds=(centre - reach, centre + reach),
                           options={"xatol": 1e-8}).x
    half = curve(peak) / 2
    low = brentq(lambda x: curve(x) - half, peak - reach, peak)
    high = brentq(lambda x: curve(x) - half, peak, peak + reach)
    return high - low


width_freq = full_width(lambda f: absorbed(f, applied), FREQ, 0.3)
width_field = full_width(lambda b: absorbed(FREQ, b), applied, 0.01)
assert abs(width_freq / (2 * ALPHA * FREQ) - 1) < 1e-3
assert abs(width_freq * np.pi * tau - 1) < 1e-3
assert abs(width_field / (2 * ALPHA * omega / GAMMA) - 1) < 1e-3

# Same film magnetized in its plane: elliptical precession at 10 GHz.
in_plane = (-MU0_M + np.sqrt(MU0_M**2 + 4 * (omega / GAMMA)**2)) / 2
ellipse = mode(in_plane, X_AXIS)
ellipse_rate = ALPHA * GAMMA * (in_plane + MU0_M / 2)
assert abs(ellipse.imag / omega - 1) < 1e-3
assert abs(-ellipse.real / ellipse_rate - 1) < 1e-3
life_ellipse = -1 / ellipse.real

# Gaussian spread of local fields: average the separately computed modes.
dephase = GAMMA * SPREAD
life_spread = (-1 / tau + np.sqrt(1 / tau**2 + 2 * dephase**2)) / dephase**2
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
signals = np.array([np.exp(mode(applied + SPREAD * x, Z_AXIS) * life_spread)
                    for x in nodes])
average = abs(np.sum(weights * signals)) / np.sum(weights)
assert abs(average * np.e - 1) < 1e-3

# Eddy damping: integrate Joule loss across the film at unit cone angle.
magnetization = MU0_M / const.mu_0
omega_si = omega * 1e9
loss = quad(lambda s: (omega_si * MU0_M * s * THICKNESS)**2 / RESISTIVITY,
            -0.5, 0.5)[0]
stored = magnetization * stiffness / 2
alpha_eddy = loss / (2 * omega_si * stored)
eddy_formula = (GAMMA_SI * const.mu_0**2 * magnetization * THICKNESS**2
                / (12 * RESISTIVITY))
assert abs(alpha_eddy / eddy_formula - 1) < 1e-4

# Thermal angle of the uniform mode from the Boltzmann distribution.
volume = SIDE**2 * THICKNESS
small = const.k * TEMPERATURE / (magnetization * volume * stiffness)


def boltzmann(x):
    """Weight for 1 - cos(theta) = small * x."""
    return np.exp(-x - MU0_M / stiffness * small * x**2 / 2)


mean_square = (quad(lambda x: np.arccos(1 - small * x)**2 * boltzmann(x),
                    0, 40)[0] / quad(boltzmann, 0, 40)[0])
thermal_angle = np.sqrt(mean_square)
assert abs(thermal_angle / np.sqrt(2 * small) - 1) < 1e-3

print(f"Precession frequency f: {FREQ:.1f} GHz")
print(f"Gilbert damping alpha: {ALPHA:.3f}")
print(f"Angular frequency omega: {omega:.3f} rad/ns")
print(f"Amplitude decay rate alpha*omega: {1 / tau:.4f} 1/ns")
print(f"Amplitude lifetime tau, formula: {tau:.3f} ns")
print(f"Amplitude lifetime, simulated from 1 degree: {life_1:.3f} ns")
print(f"Frequency, simulated from 1 degree: {freq_seen:.3f} GHz")
print(f"Precession turns in one lifetime: {FREQ * tau:.1f}")
print(f"Period: {1 / FREQ:.3f} ns")
print(f"Amplitude fraction left after one turn: "
      f"{np.exp(-1 / (FREQ * tau)):.4f}")
print(f"False lifetime if 2 pi is left out: {1 / (ALPHA * FREQ):.1f} ns")
print(f"Energy lifetime, formula tau/2: {tau / 2:.3f} ns")
print(f"Energy lifetime, simulated: {energy_life:.3f} ns")
print(f"Decay rate / angular frequency at alpha 0.3: {strong_ratio:.6f}")
print(f"Absorption full width in frequency: {width_freq * 1e3:.2f} MHz")
print(f"Absorption full width in field: {width_field * 1e3:.3f} mT")
print(f"Gyromagnetic ratio gamma: {GAMMA:.3f} rad/(ns T)")
print(f"Film magnetization mu0*M: {MU0_M:.2f} T")
print(f"Stiffness field B0: {stiffness:.4f} T")
print(f"Applied normal field: {applied:.4f} T")
print(f"Cone-angle coefficient kappa: {kappa:.3f}")
print(f"Lifetime from 5 degrees, simulated: {life_5:.4f} ns")
print(f"Lifetime from 5 degrees, formula: {life_5_formula:.4f} ns")
print(f"Lifetime from 20 degrees, simulated: {life_20:.3f} ns")
print(f"In-plane applied field for 10 GHz: {in_plane:.4f} T")
print(f"In-plane amplitude lifetime: {life_ellipse:.3f} ns")
print(f"In-plane rate / circular rate: {tau / life_ellipse:.3f}")
print(f"Local field spread sigma: {SPREAD * 1e3:.1f} mT")
print(f"Dephasing rate gamma*sigma: {dephase:.4f} 1/ns")
print(f"Averaged-signal 1/e time with spread: {life_spread:.3f} ns")
print(f"Film thickness: {THICKNESS * 1e9:.1f} nm")
print(f"Film resistivity: {RESISTIVITY * 1e8:.1f} microohm cm")
print(f"Eddy-current damping: {alpha_eddy:.2e}")
print(f"Eddy damping / alpha: {100 * alpha_eddy / ALPHA:.3f} percent")
print(f"Temperature: {TEMPERATURE:.0f} K")
print(f"Side of square region: {SIDE * 1e6:.1f} micrometre")
print(f"Thermal rms angle: {np.degrees(thermal_angle):.4f} degree")
print("success")
```

Running it gives:

```
Precession frequency f: 10.0 GHz
Gilbert damping alpha: 0.005
Angular frequency omega: 62.832 rad/ns
Amplitude decay rate alpha*omega: 0.3142 1/ns
Amplitude lifetime tau, formula: 3.183 ns
Amplitude lifetime, simulated from 1 degree: 3.183 ns
Frequency, simulated from 1 degree: 10.002 GHz
Precession turns in one lifetime: 31.8
Period: 0.100 ns
Amplitude fraction left after one turn: 0.9691
False lifetime if 2 pi is left out: 20.0 ns
Energy lifetime, formula tau/2: 1.592 ns
Energy lifetime, simulated: 1.591 ns
Decay rate / angular frequency at alpha 0.3: 0.300000
Absorption full width in frequency: 100.01 MHz
Absorption full width in field: 3.568 mT
Gyromagnetic ratio gamma: 176.086 rad/(ns T)
Film magnetization mu0*M: 1.00 T
Stiffness field B0: 0.3568 T
Applied normal field: 1.3568 T
Cone-angle coefficient kappa: 0.901
Lifetime from 5 degrees, simulated: 3.1737 ns
Lifetime from 5 degrees, formula: 3.1737 ns
Lifetime from 20 degrees, simulated: 3.051 ns
In-plane applied field for 10 GHz: 0.1143 T
In-plane amplitude lifetime: 1.849 ns
In-plane rate / circular rate: 1.721
Local field spread sigma: 1.0 mT
Dephasing rate gamma*sigma: 0.1761 1/ns
Averaged-signal 1/e time with spread: 2.797 ns
Film thickness: 10.0 nm
Film resistivity: 30.0 microohm cm
Eddy-current damping: 6.15e-06
Eddy damping / alpha: 0.123 percent
Temperature: 300 K
Side of square region: 10.0 micrometre
Thermal rms angle: 0.0098 degree
success
```
